Fowler–Nordheim Injection from a Monolayer and from a Bulk Electrode

**1. Definitions and conventions**

Hartree atomic units are used, with ħ, the electron mass and the elementary charge equal to one. The monolayer occupies −w < z < 0. The gate is on the side z > 0, and both neighbouring barrier regions have their zero-field band edge at energy zero. A positive gate pulls electrons towards +z with a constant force F, so that

V(z) = −Fz for z > 0. (1)

The gate field is taken to end at the face, so there is none at z < 0; Section 5 estimates what this simplification leaves out. The lowest level of the motion along z lies a distance Φ below the barrier edge when F = 0. With oxide mass m, define

κ = √(2mΦ), B = 2κ³/(3m), A = |χ(0)|². (2)

Here χ is the normalized zero-field state along z, and A is its probability density at the injecting face, an inverse length. The mass for motion along z is m everywhere. The in-plane mass is m in the oxide and m_l inside the layer.

The in-plane momentum q is conserved, the bands are parabolic, and the one occupied valley is spin-degenerate and centred at the in-plane momentum of the oxide minimum. The temperature is zero, and contacts replace the electrons that escape. Image forces, phonons, traps and the spread of channel charge into the oxide are left out. J denotes a number current density, equal in magnitude to the charge current density in these units.

The result will be a low-field law. Its exponential exp(−B/F) is common to the monolayer and the bulk electrode, but the power of F in front depends on how each supplies electrons.

**2. Escape as an outgoing wave**

Take first an electron with q = 0. In the oxide its wave function obeys

ψ″ = −2m(E + Fz)ψ. (3)

Set s = (2mF)^(1/3) and ξ = −s(z + E/F). Since d/dz = −s d/dξ, the left side of (3) is s² d²ψ/dξ². The right side is s²ξψ, because s³ = 2mF. This is the Airy equation, d²ψ/dξ² = ξψ.

Far beyond the barrier ξ = −y with y large, and, with η = (2/3)y^(3/2),

Bi(−y) + i Ai(−y) ≈ π^(−1/2) y^(−1/4) exp[i(η + π/4)]. (4)

The phase grows with z. With the time factor exp(−iEt) this is a wave leaving the layer, so

ψ(z) = C[Bi(ξ) + i Ai(ξ)], z > 0. (5)

An outgoing wave and a decaying wave behind the layer can be matched only at complex energy, E = E_r − iΓ/2. The density then decays as exp(−Γt). Integrating the continuity equation up to a point b gives

Γ ∫ from −∞ to b of |ψ|² dz = j(b), j = (1/m) Im(ψ*ψ′). (6)

Place b well inside the barrier, where almost all the probability lies to its left. The integral is then one to leading order. For real E, equation (5) gives

j = (|C|²/m) s[Ai Bi′ − Ai′ Bi] = |C|² s/(πm), (7)

because the Wronskian in brackets is 1/π. The imaginary part of E changes j(b) by about Γ times the small probability beyond b in the barrier tail, which is negligible in (6).

The constant C follows from the face. There |ψ(0)|² = A to leading order, hence

|C|² = A/[Ai²(ξ₀) + Bi²(ξ₀)], ξ₀ = sΦ_F/F, (8)

where Φ_F = −E_r is the barrier height in the presence of the field. Let κ_F = √(2mΦ_F). Then

s²ξ₀ = s³Φ_F/F = 2mΦ_F = κ_F², so s√ξ₀ = κ_F. (9)

For a thick barrier ξ₀ is large, Ai² is negligible, and Bi² ≈ exp[(4/3)ξ₀^(3/2)]/(π√ξ₀). By (9) the exponent here is

(4/3)ξ₀^(3/2) = (4/3)κ_F³/s³ = 2κ_F³/(3mF) ≡ 2S. (10)

Inserting (8) to (10) into (7), and the result into (6), gives

Γ = (κ_F A/m) exp[−2κ_F³/(3mF)]. (11)

The factor A is the weight of the bound state at the face, and κ_F/m has the dimension of a velocity. No integral over normal energies has appeared, because the monolayer supplies a single level.

**3. The level shift changes the constant**

It is not sufficient to replace κ_F by κ in the exponent of (11). The field acts on the part of the bound state that lies in the oxide, where |χ|² = A exp(−2κz). First-order perturbation theory gives

δE = −F ∫₀^∞ z A exp(−2κz) dz = −FA/(4κ²) ≡ −pF. (12)

The level sinks, so Φ_F = Φ + pF + O(F²). From κ² = 2mΦ one has dκ/dΦ = m/κ, and therefore

∂(2S)/∂Φ = [2κ²/(mF)](m/κ) = 2κ/F. (13)

The small shift pF is multiplied by the large derivative 2κ/F:

2S = B/F + 2κp + O(F), 2κp = A/(2κ). (14)

The second-order energy shift, of order F², changes 2S by O(F) and drops out of the low-field limit. So does the replacement of κ_F by κ in the prefactor. The escape rate is

Γ = (κA/m) exp(−A/2κ) exp(−B/F), F → 0. (15)

Its prefactor does not depend on F. The same argument covers any other shift of the level proportional to F, for instance from a field that penetrates the layer. If the extra shift is −p′F, the rate acquires the constant factor exp(−2κp′), while the power of F remains zero.

**4. The prefactor of a square-well layer**

Let the layer be a well of depth U, measured from the barrier edge, with inner wave number k = √[2m(U − Φ)]. The lowest state is even about the centre:

χ = N cos[k(z + w/2)] inside, k tan(kw/2) = κ. (16)

The second relation is continuity of χ′/χ at the face. It gives

cos²(kw/2) = 1/[1 + tan²(kw/2)] = k²/(k² + κ²). (17)

Normalization over the interior and the two tails requires

1/N² = w/2 + sin(kw)/(2k) + cos²(kw/2)/κ. (18)

Since sin(kw) = 2 tan(kw/2) cos²(kw/2), the second term is κ cos²(kw/2)/k². The last two terms together are

cos²(kw/2)(κ² + k²)/(κk²) = 1/κ, (19)

where (17) was used. With A = N² cos²(kw/2),

A = [k²/(k² + κ²)]/(w/2 + 1/κ). (20)

Multiplication by κ/m gives

κA/m = νD₀, ν = k/[2m(w + 2/κ)], D₀ = 4kκ/(k² + κ²). (21)

Here ν is the rate of round trips at speed k/m across a width extended by 1/κ on each side. The factor D₀ describes the abrupt step at the face, and it will reappear for the bulk electrode.

A very thin, deep well at fixed Φ is a useful limit. For kw ≪ 1, (16) becomes k²w/2 ≈ κ, so k² ≈ 2κ/w grows without bound as w → 0. Equation (20) then gives A → κ, and

Γ → (κ²/m) e^(−1/2) exp(−B/F). (22)

The level shift thus reduces the rate of a very thin layer by the factor 0.61, however small the field.

**5. From escape rate to gated current**

Suppose that the gate induces the whole channel density n and that the field behind the layer vanishes. Gauss's law gives

F = 4πn/ε, so n = εF/(4π), (23)

where ε is the relative permittivity of the oxide. For the electrostatics the charge is placed at the face, which is why the layer has no field inside.

Suppose instead that the charge were spread evenly over the width w, in a layer with the oxide's permittivity. The force inside would fall linearly from F at the face to zero at the back, and the potential energy averaged over the layer would be Fw/3. This raises the level. In the notation of Section 3 it is p′ ≈ −w/3, which multiplies the rate by about exp(2κw/3). The power of F does not change, but the factor lies between 3 and 4 for the layer of Section 7. The absolute monolayer currents given there therefore belong to the simplified electrostatics. The occupied disc has radius q_F, and with two spin states

n = 2πq_F²/(2π)² = q_F²/(2π), q_F² = 2πn = εF/2. (24)

At in-plane momentum q the oxide edge lies at q²/(2m), while the bottom of the well is raised by q²/(2m_l). Measured from the edge, the well depth is

U_q = U − (q²/2)(1/m_l − 1/m). (25)

Deepening the well by δU lowers its level by P δU in first order, where P is the probability inside the layer. Each tail contains A/(2κ), so P = 1 − A/κ. Therefore

Φ_q = Φ − (q²/2)g + O(q⁴), g = P(1/m_l − 1/m). (26)

The total energy is q²/(2m) − Φ_q = −Φ + (q²/2)(1/m + g). The subband mass m_c is thus given by

1/m_c = 1/m + g. (27)

Part of the in-plane energy becomes available for tunnelling when m_c < m. By (13) and (26), to leading order,

Γ_q = Γ exp[(2κ/F)(q²g/2)] = Γ exp(κgq²/F). (28)

States in the disc are uniformly distributed in q². Put q² = q_F²t with 0 < t < 1 and define

x = κgq_F²/F = (εκ/2)(1/m_c − 1/m). (29)

The field has cancelled, because q_F² is itself proportional to F. The average of (28) over the disc is

⟨Γ_q⟩ = Γ ∫₀¹ exp(xt) dt = Γ(eˣ − 1)/x. (30)

Terms of order q⁴ in Φ_q change the exponent by an amount of order F²/F = F, and the change of prefactor with q is also of relative order F. In the low-field limit

J_2D = nΓ(eˣ − 1)/x

= (εF/4π)(κA/m) exp(−A/2κ) [(eˣ − 1)/x] exp(−B/F). (31)

The one power of F comes from the gate-induced density. It is not part of the escape rate.

For equal in-plane masses x = 0, the bracket becomes one, and every electron in the subband has the same rate. The current is then independent of how the electrons are distributed over q, so within this model heating at fixed n has no effect until states of higher normal energy are occupied, either in a second subband, if there is one, or above the barrier edge.

A second case separates supply from escape more directly. If a second gate holds n fixed and the masses are equal, J_2D = nΓ. By Gauss's law the force behind the layer is then F − 4πn/ε, so the level shift has a part fixed by n besides any part proportional to F. The fixed part must be included in Φ, and hence in B. With B defined in this way the power of F is zero, as long as escape to the back is negligible. That requires F to exceed 2πn/ε, where the forces on the two sides would be equal in size, by enough to make the tunnelling exponential at the back much smaller than the one at the front.

**6. The bulk electrode**

Now let a metal of mass m fill z < 0. Its Fermi energy is μ above the band bottom, and Φ denotes the distance from the Fermi level to the oxide edge. A wave exp(ikz) + r exp(−ikz) meets the outgoing wave (5). With L = ψ′(0)/ψ(0) on the oxide side, continuity gives

ik(1 − r)/(1 + r) = L, r = (ik − L)/(ik + L). (32)

The transmission is D = 1 − |r|². Since |ik + L|² − |ik − L|² = 4k Im L,

D = 4k Im L/|ik + L|². (33)

For a thick barrier the real part of L is −s Bi′/Bi ≈ −s√ξ₀ = −κ. By (7), the imaginary part is s/[π(Ai² + Bi²)] ≈ κ exp(−2S). Hence

D ≈ [4kκ/(k² + κ²)] exp(−2S) = D₀ exp(−2S). (34)

For the metal, k in D₀ is taken at the Fermi level, k = √(2mμ).

An electron with normal energy W, measured from the band bottom, may have any in-plane momentum with q² < 2m(μ − W). The area of this disc is 2πm(μ − W). With velocity k/m, and (k/m)dk = dW, the current is

J_3D = 2 ∫₀^μ (dW/2π) [2πm(μ − W)/(2π)²] D(W)

= (m/2π²) ∫₀^μ (μ − W) D(W) dW. (35)

Let u = μ − W. The barrier for this electron is Φ + u, and (13) gives 2S ≈ B/F + 2κu/F. The transmission falls below the Fermi level over the energy

d = F/(2κ). (36)

When d ≪ μ and d ≪ Φ, D₀ may be taken at the Fermi level and the upper limit on u extended to infinity:

J_3D = (m/2π²)D₀ exp(−B/F) ∫₀^∞ u exp(−u/d) du

= (m/2π²)D₀d² exp(−B/F). (37)

Substituting d² = F²/(4κ²) and κ² = 2mΦ yields

J_3D = D₀F² exp(−B/F)/(16π²Φ). (38)

The two powers of F have distinct origins. One factor d is the range of normal energies that contributes. The other arises because the number of in-plane states available at normal energy W vanishes linearly as W approaches μ. The monolayer has one normal level and therefore neither factor. Its prefactor is the density, set by electrostatics, times factors that do not depend on F: the attempt rate ν, the step factor D₀, the level-shift factor and the disc average.

**7. A model layer in numbers**

Take Φ = 0.100 hartree (2.72 eV), m = 0.500, w = 6.00 bohr, m_l = 0.250 and ε = 4.00. These are round model parameters. The bulk electrode for comparison has μ = 0.200 hartree and the same Φ and m. "Numerical" below means the exact Airy solution of this model, summed over the occupied states where a current is given.

Equation (2) gives κ = 0.3162 bohr⁻¹ and B = 0.04216 a.u., or 21.7 V/nm. The matching condition gives k = 0.2813 bohr⁻¹, and (20) gives A = 0.0717 bohr⁻¹. The attempt rate and step factor are ν = 0.02282 a.u. and D₀ = 1.986, so

κA/m = 0.02282 × 1.986 = 0.0453 a.u. (39)

The level-shift factor is exp(−A/2κ) = 0.893. Within this model, leaving it out would make the low-field rate 12% too large.

At F = 0.00200 a.u. (1.03 V/nm), B/F = 21.08 and

Γ = 0.0453 × 0.893 × exp(−21.08) = 2.83 × 10⁻¹¹ a.u. (40)

The numerical rate is 2.80 × 10⁻¹¹ a.u., or 1.16 × 10⁶ s⁻¹, which is a lifetime of 0.86 μs. Formula (15) is high by about 0.9% relative to it.

The density from (23) is 6.37 × 10⁻⁴ bohr⁻², or 2.27 × 10¹³ cm⁻². The probability inside the layer is P = 0.773, so g = 0.773 × (4 − 2) = 1.55, m_c = 0.282 and x = 0.978. The disc average raises the current by the factor 1.70:

J_2D = 6.37 × 10⁻⁴ × 2.83 × 10⁻¹¹ × 1.70 ≈ 3.05 × 10⁻¹⁴ a.u. (41)

The numerical current is 2.99 × 10⁻¹⁴ a.u., or 7.1 A/cm². For the bulk electrode D₀ = 1.886, and (38) gives 3.34 × 10⁻¹⁶ a.u. The numerical value is 3.23 × 10⁻¹⁶ a.u., or 0.076 A/cm².

The monolayer current is thus about 92 times the bulk current, but this ratio depends on the alignment chosen. Φ is measured from the subband bottom in one case and from the Fermi level in the other, and the channel Fermi energy is 0.00709 hartree. If the two Fermi levels were aligned instead, the bulk barrier would be lower by that amount. With d = 0.00316 hartree, the bulk current would rise by roughly exp(0.00709/0.00316) ≈ 9, leaving a ratio of about ten.

The field dependence can be checked separately from the magnitude. Between F = 0.00050 and 0.00025 a.u., removing exp(−B/F) from the numerical results leaves local powers of −0.002 for the rate, 0.996 for the gated current and 1.994 for the bulk current. The deviations of the three formulas from the numerical results roughly halve each time F is halved, as expected for corrections linear in F. The numerical output lists them.

**8. Reading a Fowler–Nordheim plot**

The conventional plot shows ln(J/F²) against 1/F. For the bulk law (38) it is a straight line of slope −B. For the gated monolayer, (31) has the form J = cF exp(−B/F). With v = 1/F,

ln(J/F²) = ln c + ln v − Bv, slope = 1/v − B = −(B − F). (42)

The line is slightly curved, and its local slope gives an apparent B that is too small by F. Between two fields F₁ > F₂ the mean slope gives

B_app = B − ln(F₁/F₂)/(1/F₂ − 1/F₁). (43)

For F₁ = 0.002 and F₂ = 0.001 a.u. this is 0.04216 − 0.693/500 = 0.04078 a.u. The numerical currents give 0.04075 a.u. Since B ∝ Φ^(3/2) at fixed m, the inferred barrier is 0.0978 hartree, 2.2% below the true 0.100. In this model the appropriate plot is ln(J/F) when the gate sets the density, and ln J when the density is fixed and the masses are equal. In the second case the slope gives B for the barrier that includes the shift fixed by n.

**9. Where the law fails**

The derivation needs B/F ≫ 1. It also needs an oxide thicker than the tunnelling distance, which is about Φ/F = 50 bohr in the example. In a thinner oxide the electron reaches the gate before the barrier edge has dropped to its energy, and the exponent in (10) no longer applies. In an oxide only slightly thicker than this distance, reflection at the gate, which the purely outgoing wave (5) leaves out, can still change the prefactor considerably.

If the occupied valley is centred at in-plane momentum K relative to the oxide minimum, momentum conservation raises the oxide edge there by K²/(2m). The barrier at the valley centre must be measured from that higher edge. With q now measured from the valley centre, the edge also varies as K·q/m across the occupied disc. Because q_F is proportional to √F, this variation changes the tunnelling exponent by an amount that grows as 1/√F. The disc average is then no longer a constant factor, and (31) does not apply. Scattering that supplies the missing momentum opens other paths, with prefactors not given by (15).

An image potential is not proportional to F, so the constant-factor argument of Section 3 does not cover it. Traps add a current whose field dependence follows from their own energies and positions. A measured slope or power should therefore be assigned to (31) only after such contributions have been excluded.

Computed values

```
barrier Phi = 0.100 hartree = 2.721 eV
oxide mass m = 0.500 electron masses
layer width w = 6.00 bohr
in-plane layer mass m_l = 0.250 electron masses
oxide permittivity eps = 4.00 (relative)
bulk Fermi energy = 0.200 hartree
kappa = 0.31623 1/bohr
inner wave number k = 0.28128 1/bohr
well depth = 0.17912 hartree
face density A = 0.07168 1/bohr
probability inside P = 0.7733
level shift length p = 0.1792 bohr
attempt rate nu = 0.02282 a.u.
layer step factor D0 = 1.9864
kappa*A/m = 0.04533 a.u.
shift factor exp(-A/2kappa) = 0.8929
subband mass m_c = 0.2820 electron masses
mass parameter x = 0.9782; disc factor = 1.6966
B = 0.042164 a.u. of field = 21.681 V/nm
bulk step factor D0 = 1.8856
exact/formula ratios: F (a.u.), rate, gated J, bulk J
  0.00200  0.99102  0.97796  0.96780
  0.00100  0.99577  0.98933  0.98342
  0.00050  0.99794  0.99474  0.99158
  0.00025  0.99898  0.99739  0.99575
extrapolated ratios, rate/gated/bulk: 1.00003 1.00004 0.99993
field powers, rate/gated/bulk: -0.0015 0.9962 1.9939
extrapolated exact shift length = 0.17917 bohr
example field F = 0.0020 a.u. = 1.0284 V/nm
B/F = 21.0819
bulk energy width d = 0.003162 hartree
sheet density = 6.3662e-04 bohr^-2 = 2.2734e+13 cm^-2
channel Fermi energy = 0.00709 hartree
rate, formula = 2.8279e-11 a.u.
rate, exact = 2.8025e-11 a.u. = 1.1586e+06 1/s
lifetime, exact = 8.6311e-07 s
gated J, formula = 3.0545e-14 a.u.
gated J, exact = 2.9872e-14 a.u. = 7.0657e+00 A/cm^2
bulk J, formula = 3.3370e-16 a.u.
bulk J, exact = 3.2296e-16 a.u. = 7.6391e-02 A/cm^2
gated/bulk current ratio, exact = 92.49
apparent B from ln(J/F^2), exact J = 0.040754 a.u.
apparent B, predicted = 0.040777 a.u.
apparent barrier = 0.09776 hartree
```
